\section*{Image energy of a dipole in a periodic cell}

\section*{Setting and conventions}

A calculation with periodic boundary conditions replaces one dipole by a lattice of identical dipoles. The question concerns the energy that this repetition adds.

Gaussian units are used. A cell of volume $V$ holds point charges $q_i$ at positions $\mathbf r_i$, with
\begin{equation}
Q=\sum_i q_i,\qquad \mathbf p=\sum_i q_i\mathbf r_i,\qquad \Theta=\sum_i q_i r_i^2 .
\end{equation}
The charges are fixed and no medium screens them. Unless a part says otherwise, $Q=0$ and the cell is a cube of side $L$. The macroscopic field is the average of $-\nabla\phi$ over a cell. It is set to zero, which makes the potential $\phi$ periodic. The image energy $E_{\rm img}$ is the electrostatic energy per cell minus the energy of the same charges in isolation. Data: $p=1$ e\,\AA, $L=10$ \AA, $V=1000$ \AA$^3$ and $e^2=14.39965$ eV\,\AA.

\section*{(a) The potential of the images}

\textbf{Question.} Let $v(\mathbf r)$ be the periodic potential, with zero average, of a unit point charge in each cell together with a uniform neutralizing background. Define $w(\mathbf r)=v(\mathbf r)-1/r$. Expand $w$ about the origin to second order.

\textbf{Answer.} Each cell has unit charge and background density $-1/V$, so
\begin{equation}
\nabla^2 v=-4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1V\Big],
\end{equation}
where $\mathbf R$ runs over the lattice. Since $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, subtracting $1/r$ removes the source at the origin. For $r<L$, inside the distance to the nearest image, there remains
\begin{equation}
\nabla^2 w=\frac{4\pi}{V}.
\label{eq:lap}
\end{equation}
Thus $w$ is smooth there and has a Taylor series.

The lattice is unchanged by inversion, so $w(-\mathbf r)=w(\mathbf r)$ and all odd orders vanish. The mirror $x\to-x$ removes the mixed derivatives $\partial_x\partial_y w$ and $\partial_x\partial_z w$ at the origin, and the mirror $y\to-y$ removes $\partial_y\partial_z w$. Fourfold rotations make the three remaining second derivatives equal. By (\ref{eq:lap}) they add up to $4\pi/V$, so each is $4\pi/(3V)$. Therefore
\begin{equation}
w(\mathbf r)=w(0)+\frac12\,\frac{4\pi}{3V}\,r^2+O(r^4)
=w(0)+\frac{2\pi}{3V}r^2+O(r^4).
\label{eq:w}
\end{equation}

\section*{(b) The image energy}

\textbf{Question.} Derive $E_{\rm img}$ for a neutral set of charges whose extent is small compared with $L$. Evaluate it for the data, and state the correction that recovers the isolated energy.

\textbf{Answer.} The periodic potential is $\phi(\mathbf r)=\sum_j q_j v(\mathbf r-\mathbf r_j)$. The backgrounds of the separate charges add up to the density $-Q/V$, which vanishes here. The energy per cell is half the sum of charge times potential. Subtracting the isolated energy replaces $v$ by $w$, including in the terms $i=j$, where a charge interacts with its own copies:
\begin{equation}
E_{\rm img}=\frac12\sum_{i,j}q_iq_j\,w(\mathbf r_i-\mathbf r_j).
\label{eq:double}
\end{equation}
The constant $w(0)$ contributes $\tfrac12Q^2w(0)=0$. For the quadratic term, expand the squared distance:
\begin{align}
\sum_{i,j}q_iq_j|\mathbf r_i-\mathbf r_j|^2
&=\sum_{i,j}q_iq_j\,(r_i^2+r_j^2-2\mathbf r_i\cdot\mathbf r_j)\nonumber\\
&=Q\Theta+Q\Theta-2\,\mathbf p\cdot\mathbf p
=2Q\Theta-2p^2 .
\label{eq:identity}
\end{align}
With $Q=0$ this is $-2p^2$. Multiplication by $\tfrac12$ from (\ref{eq:double}) and by $2\pi/(3V)$ from (\ref{eq:w}) gives
\begin{equation}
\boxed{E_{\rm img}=-\frac{2\pi p^2}{3V}}
\label{eq:main}
\end{equation}
as the $L^{-3}$ term of an expansion in the size of the charge set divided by $L$. The next term, of order $L^{-5}$, involves higher moments such as the quadrupole, and it can dominate when the dipole is weak: for charges $+e,-2e,+e$ at $z=-1,0,1.05$ \AA\ in the 10 \AA\ cube the formula gives $-0.075$ meV, while (\ref{eq:double}) gives $+5.9$ meV. For the data,
\begin{equation}
E_{\rm img}=-\frac{2\pi}{3}\,\frac{14.39965}{1000}\ \text{eV}
=-0.03016\ \text{eV}=-30.16\ \text{meV}.
\end{equation}
An Ewald evaluation of the second derivatives of $w$ gives the same value. The periodic energy is too low, so the correction to be added is $+30.16$ meV.

This is slightly more than the thermal energy at 300 K, 25.85 meV. If it were left uncorrected in the energy of one of two competing configurations, the other having no dipole, the ratio of their Boltzmann weights at that temperature would be wrong by a factor $\exp(30.16/25.85)\approx3.2$.

\section*{(c) The same energy from the field}

\textbf{Question.} Find the field that the images produce at the dipole. Reconcile it with (\ref{eq:main}), and explain how it can differ from zero when the macroscopic field vanishes.

\textbf{Answer.} The image potential is $\sum_jq_jw(\mathbf r-\mathbf r_j)$. To second order, and apart from the term in $w(0)$ that vanishes with $Q$, it is
\begin{equation}
\phi_{\rm img}(\mathbf r)=\frac{2\pi}{3V}\sum_jq_j|\mathbf r-\mathbf r_j|^2
=\frac{2\pi}{3V}\left(Qr^2-2\mathbf r\cdot\mathbf p+\Theta\right).
\end{equation}
For $Q=0$ the field is
\begin{equation}
\mathbf E_{\rm img}=-\nabla\phi_{\rm img}=+\frac{4\pi}{3V}\mathbf p ,
\label{eq:lorentz}
\end{equation}
the Lorentz field. It points along the dipole, which explains the negative energy. Its size is $(4\pi/3)(14.39965/1000)=0.0603$ V/\AA, or 6.03 MV/cm.

A dipole in a given external field has energy $-\mathbf p\cdot\mathbf E$. Here the field comes from copies of the dipole itself, under the condition of zero macroscopic field. The condition matters, because the bare sum over copies converges only conditionally: over a growing sphere or cube it gives zero, and it gives (\ref{eq:lorentz}) over a long needle parallel to $\mathbf p$, inside which the macroscopic field vanishes. Each pair interaction in that sum is shared between two cells, so half of it belongs to each:
\begin{equation}
E_{\rm img}=-\tfrac12\,\mathbf p\cdot\mathbf E_{\rm img}=-\frac{2\pi p^2}{3V}.
\end{equation}

The macroscopic field is an average over the whole cell and includes the dipole's own field. The field in (\ref{eq:lorentz}) is taken at one point and leaves the own field out. The two quantities are different, and setting the first to zero does not remove the second.

\section*{(d) A dipole of finite length}

\textbf{Question.} Let the dipole consist of charges $\pm q$ separated by $\mathbf d=d\,\mathbf n$, with $|\mathbf n|=1$ and $d<L$. Find the first correction to (\ref{eq:main}). Does a cubic cell treat all directions alike? Compare $d=1$ \AA\ with $d=2$ \AA\ at fixed $p$.

\textbf{Answer.} In (\ref{eq:double}) the two diagonal terms give $2q^2w(0)$ and the two cross terms give $-2q^2w(\mathbf d)$, so
\begin{equation}
E_{\rm img}=-q^2\left[w(\mathbf d)-w(0)\right].
\label{eq:pair}
\end{equation}
The fourth-order part $w_4$ is needed. The quadratic term already accounts for the whole right side of (\ref{eq:lap}), so $\nabla^2w_4=0$. Quartic polynomials with cubic symmetry are combinations of $\sum_ix_i^4$ and $r^4$. Since $\nabla^2\sum_ix_i^4=12r^2$ and $\nabla^2r^4=20r^2$, the harmonic combination is $\sum_ix_i^4-\tfrac35r^4$. It equals $\tfrac25r^4$ along a cube axis. Normalizing it to one there defines
\begin{equation}
g(\mathbf n)=\frac52\Big(\sum_in_i^4-\frac35\Big).
\end{equation}

The strength follows from the Legendre expansion of the images. An image at $\mathbf R=L\mathbf m$, with $\mathbf m$ a nonzero integer vector, contributes $r^4P_4(\cos\theta)/R^5$ at fourth order. This lattice sum converges absolutely. A background filling a growing sphere adds a constant and an $r^2$ term, but nothing of fourth order. For $\mathbf r$ along $z$, with $\theta_{\mathbf m}$ the angle between $\mathbf m$ and $z$,
\begin{equation}
w_4=\frac{A\,r^4}{L^5},\qquad
A=\sum_{\mathbf m\neq0}\frac{P_4(\cos\theta_{\mathbf m})}{|\mathbf m|^5}=3.108 .
\end{equation}
Inserting this in (\ref{eq:pair}) with $p=qd$ gives
\begin{equation}
E_{\rm img}=-\frac{2\pi p^2}{3L^3}-\frac{A\,p^2d^2}{L^5}\,g(\mathbf n)+\dots
\label{eq:quartic}
\end{equation}

The factor $g$ is $1$ along [100], $-\tfrac14$ along [110] and $-\tfrac23$ along [111]. For $q=e$ and $d=1$ \AA\ the second term is therefore $-0.448$, $+0.112$ and $+0.298$ meV. The full energies from (\ref{eq:pair}) are $-30.61$, $-30.05$ and $-29.86$ meV. A cubic cell is thus isotropic for the leading dipole term but not for the next one. The spread between [100] and [111] is 0.75 meV, or 2.5\% of the leading term.

At fixed $p$ the second term grows as $d^2$. For $q=0.5\,e$ and $d=2$ \AA\ along [100] it is $4\times(-0.448)=-1.79$ meV, which brings the estimate to $-31.95$ meV. The full value is $-31.97$ meV; the small difference is the sum of the higher orders.

Cell size separates the two terms. For the 1 \AA\ pair along [100], a cube of side 20 \AA\ gives $-3.784$ meV, against $-3.770$ meV from (\ref{eq:main}). Between sides of 10 and 20 \AA\ the leading term falls by 8, while the remainder falls from 0.448 to 0.014 meV, a factor of 32, as $L^{-5}$ requires.

\section*{(e) The same volume in another shape}

\textbf{Question.} Keep $V=1000$ \AA$^3$, the point dipole and zero macroscopic field, but make the cell tetragonal with sides $a,a,c$. Generalize (\ref{eq:main}). Can the image energy change sign?

\textbf{Answer.} Mirrors still make the second-derivative matrix of $w$ diagonal, but its entries need not be equal. Write it as $4\pi N/V$. Equation (\ref{eq:lap}) requires $N_{xx}+N_{yy}+N_{zz}=1$. The quadratic part of $w$ is now $(2\pi/V)\,\mathbf r\cdot N\mathbf r$. The algebra of (\ref{eq:identity}), with $N$ between the vectors and $Q=0$, gives $-2\,\mathbf p\cdot N\mathbf p$ for the double sum, so
\begin{equation}
E_{\rm img}=-\frac{2\pi}{V}\,\mathbf p\cdot N\mathbf p .
\label{eq:tensor}
\end{equation}
A cube has $N_{xx}=N_{yy}=N_{zz}=\tfrac13$, which returns (\ref{eq:main}). For the data the prefactor $2\pi p^2/V$ is $3\times30.16=90.48$ meV.

\begin{center}
\begin{tabular}{cccc}
$c/a$ & $N_{zz}$ & $\mathbf p\parallel c$ (meV) & $\mathbf p\parallel a$ (meV)\\
1.0 & 0.3333 & $-30.16$ & $-30.16$\\
1.1 & 0.2391 & $-21.63$ & $-34.42$\\
1.5 & $-0.0752$ & $+6.80$ & $-48.64$
\end{tabular}
\end{center}

The sign does change. For $\mathbf p$ along $c$ the leading energy vanishes at $c/a=1.399$ and is positive at 1.5. Raising $c/a$ from 1 to 1.1 already reduces the magnitude of this energy by 28\% relative to the cube.

The reason is seen by stacking planes of dipoles normal to $c$. Within a plane the dipoles stand side by side, and their field at a given dipole is $-Sp/a^3$, where $S=\sum'(m^2+n^2)^{-3/2}>0$ runs over the other sites of a square lattice of unit side. Each plane also produces a potential step $4\pi p/a^2$. Zero average field requires a compensating uniform field $+4\pi p/(a^2c)=4\pi p/V$. For large $c/a$ the fields of the other planes are negligible, because their lateral variation decays exponentially with distance. The total is then
\begin{equation}
E_z\simeq\frac{4\pi p}{V}-\frac{Sp}{a^3}
=\frac{p}{V}\left(4\pi-S\,\frac ca\right),
\end{equation}
where $V=a^2c$ was used. At fixed volume the repulsion within the planes grows with $c/a$ and finally wins.

\section*{(f) Another condition on the field}

\textbf{Question.} Return to the cube. The crystal of dipoles is now a wide slab in vacuum, in open circuit, with $\mathbf p$ along its normal. Find the interaction energy per cell well inside the slab.

\textbf{Answer.} The polarization is $\mathbf P=\mathbf p/V$. No free charge sits on the surfaces and no field is applied, so $\mathbf E_{\rm mac}+4\pi\mathbf P=0$ and $\mathbf E_{\rm mac}=-4\pi\mathbf p/V$. This adds to the Lorentz field:
\begin{equation}
\mathbf E=\frac{4\pi}{3V}\mathbf p-\frac{4\pi}{V}\mathbf p=-\frac{8\pi}{3V}\mathbf p .
\end{equation}
Both parts are produced by the dipoles themselves, so the factor one half applies to both:
\begin{equation}
E_{\rm slab}=-\tfrac12\mathbf p\cdot\mathbf E=+\frac{4\pi p^2}{3V}=+60.32\ \text{meV}.
\end{equation}
Summation over nine planes of dipoles, centred on the one considered, also gives 60.32 meV when each plane is summed explicitly out to 300 cells and the remainder is added as an integral; the truncated sum alone approaches this value slowly, with 58.96 meV at that radius. With the same dipole and the same cell, the change of field condition has reversed the sign and doubled the magnitude. The result (\ref{eq:main}) therefore belongs to a periodic potential, not to every lattice of dipoles.

\section*{(g) A cell with net charge}

\textbf{Question.} Let $Q\neq0$, with a uniform neutralizing background. Show why (\ref{eq:main}) cannot then be used alone. Illustrate with charges $+2e$ and $-e$ placed 1 \AA\ apart along [100] in the cubic cell.

\textbf{Answer.} Because $v$ averages to zero, a uniform background has no interaction energy with the total potential, and (\ref{eq:double}) still holds. Keeping all terms of (\ref{eq:identity}) gives
\begin{equation}
E_{\rm img}=\frac{Q^2}{2}w(0)+\frac{2\pi}{3V}\left(Q\Theta-p^2\right)+\dots
\label{eq:charged}
\end{equation}
Move the origin by $\mathbf s$. Then $\mathbf p\to\mathbf p-Q\mathbf s$ and $\Theta\to\Theta-2\mathbf s\cdot\mathbf p+Qs^2$, so
\begin{align}
Q\Theta-p^2\;\to\;&Q\Theta-2Q\,\mathbf s\cdot\mathbf p+Q^2s^2\nonumber\\
&-p^2+2Q\,\mathbf s\cdot\mathbf p-Q^2s^2=Q\Theta-p^2 .
\end{align}
The combination is independent of the origin; $p^2$ alone is not.

In the example $Q=e$. With the origin on $+2e$, $p^2=1$ e$^2$\,\AA$^2$ and $\Theta=-1$ e\,\AA$^2$. With the origin on $-e$, $p^2=4$ e$^2$\,\AA$^2$ and $\Theta=2$ e\,\AA$^2$. The $p^2$ term alone would be $-30.16$ meV in the first case and $-120.63$ meV in the second. The combination $Q\Theta-p^2$ is $-2$ e$^2$\,\AA$^2$ in both and contributes $-60.32$ meV. The full image energy is $-2.104$ eV, nearly all of it from the monopole term $\tfrac12Q^2w(0)$.

\section*{(h) Response, and the real case}

\textbf{Question.} Give the dipole an isotropic point polarizability $\alpha$, so that it is $p_0$ in isolation and $p_0+\delta$ in the lattice. Find the new image energy for $\alpha=3$ \AA$^3$. Then judge where the model applies to molecules and to defects in solids.

\textbf{Answer.} Write $K=4\pi/(3V)$. Inducing $\delta$ costs $\delta^2/(2\alpha)$, so the energy per cell is
\begin{equation}
u(\delta)=\frac{\delta^2}{2\alpha}-\frac K2(p_0+\delta)^2 .
\end{equation}
Setting $u'(\delta)=0$ gives $\delta=\alpha K(p_0+\delta)$. Hence the total dipole is $p=p_0/(1-\alpha K)$ and $\delta=\alpha Kp$. This is a minimum if $u''=1/\alpha-K>0$, that is, $\alpha K<1$. Substitution gives
\begin{align}
u&=\frac{\alpha K^2p^2}{2}-\frac{Kp^2}{2}
=-\frac{Kp^2}{2}(1-\alpha K)\nonumber\\
&=-\frac{2\pi p_0^2}{3V}\,\frac1{1-4\pi\alpha/(3V)} .
\end{align}
Here $\alpha K=4\pi\times3/3000=0.0126$. The induced dipole is 0.0127 e\,\AA, and the energy becomes $-30.54$ meV, 1.3\% larger in magnitude than for the rigid dipole.

The chosen dipole is 4.8 debye. A strongly polar diatomic molecule such as gas-phase LiF has roughly 6 debye, so the parameters are of a realistic size for a molecule in a 1 nm vacuum cell. Scaling with $p^2$ gives about $-47$ meV for 6 debye. For such a molecule the rigid point dipole is a fair start: in the examples above, finite length changes the energy by at most about 6\% and response by 1.3\%. A dipolar defect in a semiconductor breaks the assumption of no screening. If the host is treated as a uniform dielectric with constant $\epsilon$ and the defect charges are held fixed, Poisson's equation divides every potential by $\epsilon$, and the image energy with it. For $\epsilon\approx12$, a rough value for silicon, $-30$ meV becomes about $-2.5$ meV. This factor $1/\epsilon\approx0.08$ holds only for fixed charges embedded directly in the continuum. A dipole of atomic size also carries local-field factors that depend on its surroundings: at $\epsilon=12$ the factor is $9\epsilon/(2\epsilon+1)^2\approx0.17$ for a point dipole in an empty spherical cavity, and $(\epsilon+2)^2/(9\epsilon)\approx1.8$ for one on a site of a cubic lattice of polarizable points. The vacuum correction cannot be carried over to a defect, and the continuum estimate alone does not fix its size.

The numerical output below lists the main computed values.

\section*{Calculated quantities}
\begin{verbatim}
e^2 = 14.39965 eV angstrom
dipole = 1.0 e angstrom = 4.803 debye
cubic cell: side 10.0 angstrom, volume 1000 angstrom^3
image energy, closed formula = -30.159 meV
image energy, Ewald point limit = -30.159 meV
correction to add for isolated dipole = 30.159 meV
image field at the dipole = 6.032 MV/cm
thermal energy at 300 K = 25.85 meV
quartic lattice sum A = 3.1082 (no unit)
charges +-1 e, 1 angstrom apart along [100]: energy -30.607 meV, quartic term -0.448 meV
charges +-1 e, 1 angstrom apart along [110]: energy -30.045 meV, quartic term +0.112 meV
charges +-1 e, 1 angstrom apart along [111]: energy -29.862 meV, quartic term +0.298 meV
charges +-0.5 e, 2 angstrom apart along [100]: -31.965 meV
side 10 angstrom, +-1 e pair along [100]: -30.6070 meV, point formula -30.1585 meV
side 15 angstrom, +-1 e pair along [100]: -8.9949 meV, point formula -8.9359 meV
side 20 angstrom, +-1 e pair along [100]: -3.7838 meV, point formula -3.7698 meV
decay power of remainder, 10 to 20 angstrom = 5.002
c/a 1.0, same volume: N_zz 0.3333, p along c -30.16 meV, p along a -30.16 meV
c/a 1.1, same volume: N_zz 0.2391, p along c -21.63 meV, p along a -34.42 meV
c/a 1.5, same volume: N_zz -0.0752, p along c 6.80 meV, p along a -48.64 meV
c/a where energy for p along c vanishes = 1.3988
open-circuit slab: direct sum 60.32 meV, formula 60.32 meV
charged pair +2 e, -1 e, 1 angstrom apart: full image energy -2104.02 meV
its p^2 term: origin on +2 e -30.16 meV, origin on -1 e -120.63 meV
polarizability 3.0 angstrom^3: energy -30.542 meV, induced dipole 0.01273 e angstrom
\end{verbatim}
